# Spin-orbit contact shielding of the proton in a model of HI: a program that tests the result

```python
# Spin-orbit heavy-atom effect on the shielding of a light neighbour (atomic units).
# sigma_uv = d2E/dmu_u dB_v.  Z=L/2 (orbital Zeeman), V spin-orbit, F=kappa*delta*s (contact),
# kappa=(4pi/3) g alpha^2, R_S/R_T singlet/triplet reduced resolvents. Part of sigma from F, Z and first-order V:
#   sigma = 2Re[<F R_T V R_S Z> + <F R_T Z R_T V> + <V R_T F R_S Z>].
# Model: AOs s(H), px,py,pz(I); sigma=a s+b pz, sigma*=b s-a pz; V=zeta l.s; delta=rho|s><s|;
# T/S = triplet/singlet excitation energies, P: pi->sigma*, G: sigma->sigma*:
#   sigma_perp = kappa zeta rho a^2 b^2/2 [1/(SP TG)+1/(TP TG)+1/(SP TP)], sigma_par = 0,
# with opposite sign if pi is empty (then P: sigma->pi).
import itertools
import numpy as np, sympy as sy
from scipy import constants as sc
from scipy.integrate import quad
pc = lambda k: sc.physical_constants[k][0]
g = abs(pc('electron g factor')); eV = 1/pc('Hartree energy in eV')
B_au = pc('atomic unit of mag. flux density')
kappa = 4*np.pi/3*g*sc.alpha**2
kappa_si = (2*sc.mu_0/3*g*pc('Bohr magneton')*pc('atomic unit of mag. dipole mom.')
            / pc('Bohr radius')**3/pc('Hartree energy'))
assert abs(kappa_si/kappa-1) < 1e-7

# contact factor: curl of a smeared dipole potential averaged over the 1s density
x, y, z = sy.symbols('x y z', real=True); eps = 1e-4
f = (x**2+y**2+z**2+sy.Rational(1, 10**8))**sy.Rational(-3, 2)
Bz = sy.lambdify((x, y, z), sy.diff(x*f, x)-sy.diff(-y*f, y), 'numpy')
ct, wt = np.polynomial.legendre.leggauss(6)
rad = lambda r: 2*r*r*np.exp(-2*r)*np.dot(wt, Bz(r*np.sqrt(1-ct**2), 0*ct, r*ct))
edges = np.concatenate(([0], np.geomspace(eps/10, 30, 25)))
mean_field = sum(quad(rad, lo, hi)[0] for lo, hi in zip(edges[:-1], edges[1:]))
rho = 1/np.pi
assert abs(mean_field/(8*np.pi/3*rho)-1) < 1e-3   # smearing error is about 4*eps

# angular momentum in the p shell from the differential operator
X = (x, y, z); l = np.zeros((3, 4, 4), complex)
for k in range(3):
    u, v = X[(k+1) % 3], X[(k+2) % 3]
    for j in range(3):
        res = -sy.I*(u*sy.diff(X[j], v)-v*sy.diff(X[j], u))
        for i in range(3):
            l[k, i+1, j+1] = complex(sy.diff(res, X[i]))
assert np.allclose(l[0]@l[1]-l[1]@l[0], 1j*l[2]) and np.isclose(l[0, 3, 2], 1j)

s = 0.5*np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]); I2 = np.eye(2)
def annihilator(p):
    m = np.eye(1)
    for q in range(8):
        m = np.kron(m, np.diag([1., -1.]) if q < p else np.array([[0., 1], [0, 0]]) if q == p else I2)
    return m
c = [annihilator(p) for p in range(8)]
def sector(n):
    idx = [i for i in range(256) if bin(i).count('1') == n]
    E = np.array([[c[p][:, idx].T@c[q][:, idx] for q in range(8)] for p in range(8)])
    return lambda orb, spin=I2: np.einsum('pq,pqij->ij', np.kron(orb, spin), E)
SEC = {n: sector(n) for n in (2, 4, 6)}
e0 = lambda H: np.linalg.eigvalsh(H)[0]
def mixed(fun, ops, h):   # mixed derivative in all strengths, central + Richardson
    n = len(ops)
    d = lambda t: sum(np.prod(sg)*fun(t*sum(a*o for a, o in zip(sg, ops)))
                      for sg in itertools.product((1, -1), repeat=n))/(2*t)**n
    return (4*d(h/2)-d(h))/3
def solve(H):
    w, U = np.linalg.eigh(H)
    return w-w[0], U[:, 0], (U[:, 1:]/(w[1:]-w[0]))@U[:, 1:].conj().T
def spin_resolvents(op, R):
    S2 = sum(op(np.eye(4), s[k])@op(np.eye(4), s[k]) for k in range(3))
    w, U = np.linalg.eigh(S2)
    P = lambda val: U[:, abs(w-val) < 1e-8]@U[:, abs(w-val) < 1e-8].conj().T
    return P(0)@R, P(2)@R, S2
def paths(v, RS, RT, Z, V, F):
    ev = lambda M: 2*(v.conj()@M@v).real
    return np.array([ev(F@RT@V@RS@Z), ev(F@RT@Z@RT@V), ev(V@RT@F@RS@Z)])

# general formula on a correlated model without symmetry
rng = np.random.default_rng(7); op = SEC[4]
sym = lambda a: (lambda m: a*(m+m.T)/2)(rng.normal(size=(4, 4)))
asym = lambda: (lambda m: 1j*(m-m.T)/2)(rng.normal(size=(4, 4)))
H = op(np.diag([-2, -1.5, 1, 1.5])+sym(0.2))
for _ in range(3):
    m = sym(0.3); H = H+0.5*(op(m)@op(m)-op(m@m))
H = H-e0(H)*np.eye(len(H)); w, v, R = solve(H); RS, RT, S2 = spin_resolvents(op, R)
assert w[1] > 0.5 and abs(v.conj()@S2@v) < 1e-10
amp = rng.normal(size=4); amp /= np.linalg.norm(amp)
Z = [op(asym())/2 for k in range(3)]; V = sum(op(asym(), s[k]) for k in range(3))
F = [op(np.outer(amp, amp), s[k]) for k in range(3)]; Sz = [op(np.eye(4), s[k]) for k in range(3)]
fd = lambda *o: mixed(lambda W: e0(H+W), o, 1e-2)
t_fd = np.array([[fd(F[i], Z[j], V) for j in range(3)] for i in range(3)])
t_pt = np.array([[paths(v, RS, RT, Z[j], V, F[i]).sum() for j in range(3)] for i in range(3)])
t_sz = np.array([[fd(F[i], Sz[j], V) for j in range(3)] for i in range(3)])
assert abs(t_pt).max() > 1e-3 and abs(t_fd-t_pt).max() < 1e-5
assert abs(t_sz).max() > 1e-4 and abs(t_sz+t_sz.T).max() < 1e-5
assert abs(fd(op(asym()), Z[0], V)) < 1e-5 and abs(fd(F[0], Z[0])) < 1e-8
assert max(abs(v.conj()@o@v) for o in Z+F+[V]) < 1e-10
print(f"random model: max|tensor| {abs(t_pt).max():.5f}, max|FD-formula| {abs(t_fd-t_pt).max():.1e}")
print(f"random model, bare S as Zeeman operator: max {abs(t_sz).max():.5f}, symmetric part {abs(t_sz+t_sz.T).max()/2:.1e}")

def model(a2, TP, SP, TG, SG, pi_filled=True):
    a, b = np.sqrt(a2), np.sqrt(1-a2); op = SEC[6 if pi_filled else 2]
    sg, st = np.array([a, 0, 0, b]), np.array([b, 0, 0, -a])
    Pg, Ps, Pp = np.outer(sg, sg), np.outer(st, st), np.diag([0., 1, 1, 0])
    KP, KG = (SP-TP)/2, (SG-TG)/2; dP, dG = TP+KP/2, TG+KG/2
    dot = lambda A, B: sum(op(A, s[k])@op(B, s[k]) for k in range(3))
    if pi_filled: H = op(-dP*Pp-dG*Pg)-2*KP*dot(Pp, Ps)-2*KG*dot(Pg, Ps)
    else: H = op(dP*Pp+dG*Ps)-2*KP*dot(Pp, Pg)-2*KG*dot(Pg, Ps)
    H = H-e0(H)*np.eye(len(H))
    return dict(op=op, H=H, sg=sg, st=st, L=[op(l[k]) for k in range(3)],
                S=[op(np.eye(4), s[k]) for k in range(3)], LS=sum(op(l[k], s[k]) for k in range(3)),
                D=[op(np.diag([1., 0, 0, 0]), s[k]) for k in range(3)], K=(KP, KG), de=(dP, dG))
closed = lambda a2, TP, SP, TG, SG: a2*(1-a2)/2*np.array([1/(SP*TG), 1/(TP*TG), 1/(SP*TP)])

a2, zeta = 0.4, 0.6*eV; par = (a2, 5*eV, 6*eV, 8*eV, 11*eV)
for p in (par, (a2, 5*eV, 6*eV, 8*eV, 14*eV), (.15, .3, .3, .45, .45), (.8, .35, .5, .25, .6)):
    for filled, sign in ((True, 1), (False, -1)):
        M = model(*p, filled); w, v, R = solve(M['H']); RS, RT, _ = spin_resolvents(M['op'], R)
        for en, deg in zip(p[1:], (6, 2, 3, 1)):
            assert np.sum(abs(w-en) < 1e-10) >= deg
        ref = sign*closed(*p); tol = 1e-5*abs(ref.sum())   # finite-difference accuracy
        fd = lambda *o: mixed(lambda W: e0(M['H']+W), o, 2e-3)
        assert np.allclose(paths(v, RS, RT, M['L'][0]/2, M['LS'], M['D'][0]), ref, rtol=1e-9)
        for i in range(3):
            for j in range(3):
                want = ref.sum() if (i == j and i < 2) else 0
                assert abs(fd(M['D'][i], M['L'][j]/2, M['LS'])-want) < tol
                assert abs(fd(M['D'][i], M['S'][j], M['LS'])) < tol

# spin-adapted matrix elements (contact ones in units of rho)
M = model(*par); op = M['op']; w, v, R = solve(M['H']); a, b = np.sqrt(a2), np.sqrt(1-a2)
py = np.array([0., 0, 1, 0]); exc = lambda i, sp: op(np.outer(M['st'], i), sp)@v/np.sqrt(2)
SPi, TPi, TSg = exc(py, I2), exc(py, 2*s[0]), exc(M['sg'], 2*s[0])
elems = [("<1Pi|Lx|0>", SPi, M['L'][0], v, -1j*2**.5*a), ("<3Pi|l.s|0>", TPi, M['LS'], v, -1j*a/2**.5),
         ("<3Sig|delta sx|0>/rho", TSg, M['D'][0], v, a*b/2**.5), ("<3Sig|l.s|1Pi>", TSg, M['LS'], SPi, .5j*b),
         ("<3Sig|Lx|3Pi>", TSg, M['L'][0], TPi, 1j*b), ("<3Pi|delta sx|1Pi>/rho", TPi, M['D'][0], SPi, b*b/2)]
print(f"inputs: a^2 {a2}, b^2 {1-a2:.1f}, a {a:.5f}, b {b:.5f}, a^2 b^2 {a2*(1-a2):.3f}")
print(f"zeta {zeta/eV:.2f} eV = {zeta:.6f} Eh; rho(1s) {rho:.6f} bohr^-3")
for nm, en in zip(("3Pi", "1Pi", "3Sigma", "1Sigma"), par[1:]):
    print(f"Delta {nm}: {en/eV:.1f} eV = {en:.6f} Eh")
print(f"K_Pi {M['K'][0]/eV:.3f} eV, K_Sigma {M['K'][1]/eV:.3f} eV; gaps {M['de'][0]/eV:.3f}, {M['de'][1]/eV:.3f} eV")
print(f"g_e {g:.6f}, alpha^2 {sc.alpha**2:.6e}, kappa {kappa:.6e} a.u.")
print(f"mean dipole field over 1s / alpha^2 mu: {mean_field:.5f}; (8pi/3)rho {8*np.pi/3*rho:.5f} bohr^-3")
A_hf = kappa*rho*2*pc('proton mag. mom.')/pc('atomic unit of mag. dipole mom.')*pc('hartree-hertz relationship')
print(f"H atom hyperfine splitting from kappa (fixed nucleus): {A_hf/1e9:.4f} GHz")
for nm, bra, O, ket, ref in elems:
    val = bra.conj()@O@ket; assert abs(val-ref) < 1e-12
    print(f"{nm} = {val.real+0:.5f} {val.imag+0:+.5f}i")
pre = kappa*zeta*rho; terms = pre*closed(*par); perp = terms.sum()
print(f"numerator kappa zeta rho a^2 b^2/2 = {pre*a2*(1-a2)/2:.5e} Eh^2")
for nm, t in zip(("1Pi,3Sigma", "3Pi,3Sigma", "1Pi,3Pi"), terms):
    print(f"path via {nm}: 1/(DD) {t/(pre*a2*(1-a2)/2):.4f} Eh^-2, sigma {t*1e6:.3f} ppm")
num = pre*mixed(lambda W: e0(M['H']+W), (M['D'][0], M['L'][0]/2, M['LS']), 2e-3)
print(f"sigma_perp formula {perp*1e6:.4f} ppm, finite difference {num*1e6:.4f} ppm")
print(f"sigma_iso {2*perp/3*1e6:.3f} ppm; sigma_par - sigma_perp {-perp*1e6:.3f} ppm")
Me = model(*par, False)
num_e = pre*mixed(lambda W: e0(Me['H']+W), (Me['D'][0], Me['L'][0]/2, Me['LS']), 2e-3)
print(f"empty pi, same energies: sigma_perp {num_e*1e6:.4f} ppm")

# induced spin on H 1s from the ground-state expectation value
def spin_on_H(W):
    u = np.linalg.eigh(M['H']+W)[1][:, 0]; return (u.conj()@M['D'][0]@u).real
slope = zeta*mixed(spin_on_H, (M['L'][0]/2, M['LS']), 2e-3)
assert slope > 0 and abs(slope/(perp/(kappa*rho))-1) < 1e-5
B = 10.0; nu = pc('proton gyromag. ratio')/(2*np.pi)*B
print(f"B {B:.0f} T = {B/B_au:.5e} a.u.; d<s_x>_H/dB {slope:.5f} a.u.; <s_x>_H {slope*B/B_au:.4e}")
print(f"induced field (perp) {-perp*B*1e6:.1f} microT; Larmor {nu/1e6:.2f} MHz; iso shift {-2*perp/3*nu/1e3:.3f} kHz")

# all orders in zeta
def exact(zt, k, spin):
    _, u, Rz = solve(M['H']+zt*M['LS']); Zk = (M['L'][k]+spin*g*M['S'][k])/2
    return -2*kappa*rho*(u.conj()@M['D'][k]@Rz@Zk@u).real
chk = kappa*rho*mixed(lambda W: e0(M['H']+zeta*M['LS']+W), (M['D'][0], (M['L'][0]+g*M['S'][0])/2), 2e-3)
assert abs(chk/exact(zeta, 0, 1)-1) < 1e-5
for sp in (0, 1):
    assert abs(exact(zeta/1000, 0, sp)/(perp/1000)-1) < 1e-3
    assert abs(exact(zeta/1000, 2, sp)) < 1e-3*perp/1000
assert abs(exact(zeta, 2, 1)-(1-g)*exact(zeta, 2, 0)) < 1e-12
print(f"zeta/Delta(3Pi) = {zeta/par[1]:.3f}")
for sp, nm in ((0, "L only"), (1, "L + g S")):
    p_, q_ = exact(zeta, 0, sp), exact(zeta, 2, sp)
    print(f"all orders, {nm}: perp {p_*1e6:.3f}, par {q_*1e6:.3f}, iso {(2*p_+q_)/3*1e6:.3f} ppm")
    dev = [exact(zeta*t, 0, sp)-perp*t for t in (.02, .01)]
    print(f"  remainder ratio on halving small zeta: perp {dev[0]/dev[1]:.3f}, "
          f"par {exact(.02*zeta, 2, sp)/exact(.01*zeta, 2, sp):.3f}")
print("checks complete")
```

It prints:

```
random model: max|tensor| 0.04103, max|FD-formula| 1.2e-07
random model, bare S as Zeeman operator: max 0.02556, symmetric part 4.2e-08
inputs: a^2 0.4, b^2 0.6, a 0.63246, b 0.77460, a^2 b^2 0.240
zeta 0.60 eV = 0.022050 Eh; rho(1s) 0.318310 bohr^-3
Delta 3Pi: 5.0 eV = 0.183747 Eh
Delta 1Pi: 6.0 eV = 0.220496 Eh
Delta 3Sigma: 8.0 eV = 0.293995 Eh
Delta 1Sigma: 11.0 eV = 0.404243 Eh
K_Pi 0.500 eV, K_Sigma 1.500 eV; gaps 5.250, 8.750 eV
g_e 2.002319, alpha^2 5.325135e-05, kappa 4.466348e-04 a.u.
mean dipole field over 1s / alpha^2 mu: 2.66560; (8pi/3)rho 2.66667 bohr^-3
H atom hyperfine splitting from kappa (fixed nucleus): 1.4228 GHz
<1Pi|Lx|0> = 0.00000 -0.89443i
<3Pi|l.s|0> = -0.00000 -0.44721i
<3Sig|delta sx|0>/rho = 0.34641 +0.00000i
<3Sig|l.s|1Pi> = -0.00000 +0.38730i
<3Sig|Lx|3Pi> = 0.00000 +0.77460i
<3Pi|delta sx|1Pi>/rho = 0.30000 +0.00000i
numerator kappa zeta rho a^2 b^2/2 = 3.76170e-07 Eh^2
path via 1Pi,3Sigma: 1/(DD) 15.4262 Eh^-2, sigma 5.803 ppm
path via 3Pi,3Sigma: 1/(DD) 18.5115 Eh^-2, sigma 6.963 ppm
path via 1Pi,3Pi: 1/(DD) 24.6820 Eh^-2, sigma 9.285 ppm
sigma_perp formula 22.0510 ppm, finite difference 22.0510 ppm
sigma_iso 14.701 ppm; sigma_par - sigma_perp -22.051 ppm
empty pi, same energies: sigma_perp -22.0510 ppm
B 10 T = 4.25438e-05 a.u.; d<s_x>_H/dB 0.15510 a.u.; <s_x>_H 6.5988e-06
induced field (perp) -220.5 microT; Larmor 425.77 MHz; iso shift -6.259 kHz
zeta/Delta(3Pi) = 0.120
all orders, L only: perp 20.153, par 1.846, iso 14.051 ppm
  remainder ratio on halving small zeta: perp 4.001, par 3.994
all orders, L + g S: perp 18.287, par -1.850, iso 11.574 ppm
  remainder ratio on halving small zeta: perp 3.997, par 3.994
checks complete
```
